# Mean Energy Transfer for a Square-Root Exponential Step Law: a program that tests the result

```python
# Result under test: if downward energy steps x >= 0 have a density
# proportional to exp(-sqrt(x/a)), their mean is 6a, whereas the density
# proportional to exp(-x/alpha) has mean alpha.
# Symbols: a, alpha = scale parameters; E = internal energy before collision;
# s = sqrt(x/a); rho = density of vibrational states; T = gas temperature.
# All energies are in cm^-1 unless a label says otherwise.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from math import exp, sqrt, factorial, log

WAVENUMBER_TO_MEV = const.h * const.c * 100 / const.e * 1000
K_BOLTZMANN = const.k / (const.h * const.c * 100)


def exponential_law(scale):
    return lambda x: exp(-x / scale)


def root_law(scale):
    return lambda x: exp(-sqrt(x / scale))


def integral(function, lower, upper):
    """Quadrature in x itself, on pieces that grow away from the lower end."""
    fractions = [0, 1e-6, 1e-5, 1e-4, 1e-3, 1e-2, 0.03, 0.1, 0.3, 1]
    edges = [lower + (upper - lower) * f for f in fractions]
    return sum(quad(function, p, q, epsabs=1e-12, epsrel=1e-11, limit=200)[0]
               for p, q in zip(edges[:-1], edges[1:]))


def moment(law, power, upper, lower=0.0):
    return integral(lambda x: x**power * law(x), lower, upper)


def mean_power(law, power, upper):
    return moment(law, power, upper) / moment(law, 0, upper)


def fraction_longer(x, a):
    s = sqrt(x / a)
    return (1 + s) * exp(-s)


def mean_share_longer(x, a):
    s = sqrt(x / a)
    return exp(-s) * (1 + s + s**2 / 2 + s**3 / 6)


def bounded_mean(energy, a):
    return (6 * a * (1 - mean_share_longer(energy, a))
            / (1 - fraction_longer(energy, a)))


# Inputs of the example: rough values for hot silane in a carrier gas
temperature = 1000.0
energy = 20000.0
scale = 300.0
matched_scale = scale / 6
modes = [2190] * 4 + [970] * 2 + [910] * 3
thermal_energy = K_BOLTZMANN * temperature

# Moments from the definition against the derived results
for a in (matched_scale, scale):
    far = 2500 * a  # here exp(-s) = exp(-50), so the rest is negligible
    assert abs(moment(root_law(a), 0, far) / (2 * a) - 1) < 1e-8
    assert abs(moment(root_law(a), 1, far) / (12 * a**2) - 1) < 1e-8
    assert abs(mean_power(root_law(a), 1, far) / (6 * a) - 1) < 1e-8
    assert abs(mean_power(root_law(a), 2, far) / (120 * a**2) - 1) < 1e-8
far = 2500 * scale
exp_mean = mean_power(exponential_law(scale), 1, far)
exp_square = mean_power(exponential_law(scale), 2, far)
root_mean = mean_power(root_law(scale), 1, far)
root_square = mean_power(root_law(scale), 2, far)
matched_mean = mean_power(root_law(matched_scale), 1, far)
matched_square = mean_power(root_law(matched_scale), 2, far)
assert abs(exp_mean / scale - 1) < 1e-8
assert abs(exp_square / (2 * scale**2) - 1) < 1e-8
assert abs(matched_mean / exp_mean - 1) < 1e-8

# Tail formulas against quadrature
for x in (0.5 * scale, 6 * scale, 40 * scale):
    law = root_law(scale)
    tail_number = moment(law, 0, far, x) / moment(law, 0, far)
    tail_energy = moment(law, 1, far, x) / moment(law, 1, far)
    assert abs(tail_number - fraction_longer(x, scale)) < 1e-8
    assert abs(tail_energy - mean_share_longer(x, scale)) < 1e-8
median = brentq(lambda x: fraction_longer(x, scale) - 0.5, 1e-6, far)
assert abs(moment(root_law(scale), 0, median)
           / moment(root_law(scale), 0, far) - 0.5) < 1e-8

# A step cannot exceed the internal energy
for a in (matched_scale, scale):
    direct = mean_power(root_law(a), 1, energy)
    assert abs(direct / bounded_mean(energy, a) - 1) < 1e-8
root_bounded = mean_power(root_law(scale), 1, energy)
matched_bounded = mean_power(root_law(matched_scale), 1, energy)

# Smooth density of states, checked against a direct count of states
zero_point = sum(modes) / 2
mode_product = float(np.prod(np.array(modes, dtype=float)))
number_modes = len(modes)


def density_of_states(e):
    return ((e + zero_point)**(number_modes - 1)
            / (factorial(number_modes - 1) * mode_product))


def smooth_sum_of_states(e):
    return ((e + zero_point)**number_modes
            / (factorial(number_modes) * mode_product))


grain = 10  # every mode wavenumber is a multiple of this
count = np.zeros(3101 + 1)
count[0] = 1
for mode in modes:
    jump = mode // grain
    for i in range(jump, len(count)):
        count[i] += count[i - jump]
counted_sum = np.cumsum(count)


def count_ratio(center):
    """Counted over smooth number of states, averaged over 2000 cm^-1."""
    index = np.arange((center - 1000) // grain, (center + 1000) // grain)
    return float(np.mean(counted_sum[index]
                         / smooth_sum_of_states(index * grain)))


ratio_low, ratio_high = count_ratio(20000), count_ratio(30000)
# The semiclassical form is approximate: about 10 percent is expected
assert abs(ratio_low - 1) < 0.15 and abs(ratio_high - 1) < 0.15
smooth_growth = log(smooth_sum_of_states(30000) / smooth_sum_of_states(20000))
assert abs(log(ratio_high / ratio_low)) < 0.05 * smooth_growth


# Net transfer over upward and downward steps, with detailed balance
def net_transfer(law):
    def upward(x):
        return (law(x) * exp(-x / thermal_energy)
                * density_of_states(energy + x) / density_of_states(energy))
    top = 60000.0  # the Boltzmann factor has removed all weight here
    up_norm, up_first = moment(upward, 0, top), moment(upward, 1, top)
    down_norm, down_first = moment(law, 0, energy), moment(law, 1, energy)
    net = (up_first - down_first) / (up_norm + down_norm)
    return net, up_first / up_norm, up_norm / (up_norm + down_norm)


exp_net, exp_up, exp_up_part = net_transfer(exponential_law(scale))
root_net, root_up, root_up_part = net_transfer(root_law(scale))
matched_net, matched_up, matched_up_part = net_transfer(root_law(matched_scale))
gamma = 1 / thermal_energy - (number_modes - 1) / (energy + zero_point)
local_up = 1 / (1 / scale + gamma)
# The local formula neglects the curvature of ln(rho)
assert abs(exp_net / (local_up - scale) - 1) < 0.02
assert root_net / exp_net > 6.5

print(f"Temperature: {temperature:.0f} K")
print(f"Thermal energy kT: {thermal_energy:.1f} cm^-1")
print(f"Internal energy E: {energy:.0f} cm^-1")
print(f"Internal energy E: {energy * WAVENUMBER_TO_MEV / 1000:.2f} eV")
print(f"Common scale alpha = a: {scale:.0f} cm^-1")
print(f"Matched scale alpha/6: {matched_scale:.0f} cm^-1")
print("Mode wavenumbers (cm^-1):", *modes)
print("-- Downward steps, no upper bound --")
print(f"Norm integral, root law, a=300: {moment(root_law(scale), 0, far):.2f} cm^-1")
print(f"First moment, root law, a=300: {moment(root_law(scale), 1, far):.1f} cm^-2")
for name, mean, square in (
        ("exponential, 300", exp_mean, exp_square),
        ("root, 300", root_mean, root_square),
        ("root, 50", matched_mean, matched_square)):
    print(f"Mean step, {name}: {mean:.2f} cm^-1 = "
          f"{mean * WAVENUMBER_TO_MEV:.1f} meV")
    print(f"Root-mean-square step, {name}: {sqrt(square):.1f} cm^-1")
    print(f"Mean square / squared mean, {name}: {square / mean**2:.4f}")
print(f"Ratio of means at equal scale: {root_mean / exp_mean:.6f}")
print(f"Median step, root, 300: {median:.1f} cm^-1")
print(f"Median / a, root law: {median / scale:.3f}")
print(f"Fraction of steps above 6a: {fraction_longer(6 * scale, scale):.4f}")
print(f"Share of mean from steps above 6a: {mean_share_longer(6 * scale, scale):.4f}")
print("-- Effect of the bound x <= E --")
print(f"sqrt(E/a), root, 300: {sqrt(energy / scale):.3f}")
print(f"Fraction of steps above E, root, 300: {fraction_longer(energy, scale):.5f}")
print(f"Bounded mean, root, 300: {root_bounded:.1f} cm^-1")
print(f"Change of mean, root, 300: {100 * (root_bounded / root_mean - 1):.2f} %")
print(f"Bounded mean, root, 50: {matched_bounded:.3f} cm^-1")
print(f"Change of mean, root, 50: {100 * (matched_bounded / matched_mean - 1):.4f} %")
print("-- Effect of upward steps (bound x <= E kept) --")
print(f"Zero-point energy: {zero_point:.0f} cm^-1")
print(f"1/gamma: {1 / gamma:.1f} cm^-1")
print(f"Local formula b: {local_up:.1f} cm^-1")
print(f"Local formula b - alpha: {local_up - scale:.2f} cm^-1")
for name, net, up, part in (
        ("exponential, 300", exp_net, exp_up, exp_up_part),
        ("root, 300", root_net, root_up, root_up_part),
        ("root, 50", matched_net, matched_up, matched_up_part)):
    print(f"Mean upward step, {name}: {up:.1f} cm^-1")
    print(f"Fraction of upward steps, {name}: {part:.4f}")
    print(f"Net mean energy change, {name}: {net:.2f} cm^-1")
print(f"Net ratio, root 300 / exponential 300: {root_net / exp_net:.2f}")
print(f"Net ratio, root 50 / exponential 300: {matched_net / exp_net:.3f}")
print("-- Vibrational states --")
print(f"Counted / smooth number of states up to an energy, averaged around E: {ratio_low:.3f}")
print(f"Mean spacing of states at E, smooth formula: {1 / density_of_states(energy):.5f} cm^-1")
print("checks complete")
```

It prints:

```
Temperature: 1000 K
Thermal energy kT: 695.0 cm^-1
Internal energy E: 20000 cm^-1
Internal energy E: 2.48 eV
Common scale alpha = a: 300 cm^-1
Matched scale alpha/6: 50 cm^-1
Mode wavenumbers (cm^-1): 2190 2190 2190 2190 970 970 910 910 910
-- Downward steps, no upper bound --
Norm integral, root law, a=300: 600.00 cm^-1
First moment, root law, a=300: 1080000.0 cm^-2
Mean step, exponential, 300: 300.00 cm^-1 = 37.2 meV
Root-mean-square step, exponential, 300: 424.3 cm^-1
Mean square / squared mean, exponential, 300: 2.0000
Mean step, root, 300: 1800.00 cm^-1 = 223.2 meV
Root-mean-square step, root, 300: 3286.3 cm^-1
Mean square / squared mean, root, 300: 3.3333
Mean step, root, 50: 300.00 cm^-1 = 37.2 meV
Root-mean-square step, root, 50: 547.7 cm^-1
Mean square / squared mean, root, 50: 3.3333
Ratio of means at equal scale: 6.000000
Median step, root, 300: 845.1 cm^-1
Median / a, root law: 2.817
Fraction of steps above 6a: 0.2978
Share of mean from steps above 6a: 0.7683
-- Effect of the bound x <= E --
sqrt(E/a), root, 300: 8.165
Fraction of steps above E, root, 300: 0.00261
Bounded mean, root, 300: 1736.3 cm^-1
Change of mean, root, 300: -3.54 %
Bounded mean, root, 50: 299.999 cm^-1
Change of mean, root, 50: -0.0003 %
-- Effect of upward steps (bound x <= E kept) --
Zero-point energy: 6715 cm^-1
1/gamma: 877.7 cm^-1
Local formula b: 223.6 cm^-1
Local formula b - alpha: -76.42 cm^-1
Mean upward step, exponential, 300: 223.3 cm^-1
Fraction of upward steps, exponential, 300: 0.4269
Net mean energy change, exponential, 300: -76.59 cm^-1
Mean upward step, root, 300: 424.5 cm^-1
Fraction of upward steps, root, 300: 0.2955
Net mean energy change, root, 300: -1097.87 cm^-1
Mean upward step, root, 50: 179.4 cm^-1
Fraction of upward steps, root, 50: 0.4356
Net mean energy change, root, 50: -91.18 cm^-1
Net ratio, root 300 / exponential 300: 14.33
Net ratio, root 50 / exponential 300: 1.190
-- Vibrational states --
Counted / smooth number of states up to an energy, averaged around E: 0.905
Mean spacing of states at E, smooth formula: 0.00253 cm^-1
checks complete
```
